**Fuchs–Sondheimer conductivity summed over film crossings**

The program tests the series \(\sigma/\sigma_0=1-\frac{3(1-p)}{8\kappa}+\frac{3(1-p)^2}{2\kappa}\sum_{n\ge1}p^{n-1}[E_3(n\kappa)-E_5(n\kappa)]\), where \(\kappa\) is film thickness over bulk mean free path, \(p\) is the specularity of both surfaces and \(E_k\) are exponential integrals. It asserts that the Fuchs–Sondheimer integral agrees with a finite-difference solution of the Boltzmann equation, and that the series agrees with the integral for four thicknesses and three specularities; the largest differences are 1.7e-9 and 5.6e-16. It also asserts the remainder bound at selected parameters, and compares the coefficients of the strict power series in \(p\) with values extracted from the integral on a circle in the complex \(p\) plane. Two random-path simulations test the physical readings: one counts crossings between diffuse reflections, the other measures path length flown after a given number of reflections. Both agree with the formulas within the asserted five standard errors. For a 5 nm film with \(\kappa=0.5\), \(p=0.5\) and a bulk resistivity of 11 µΩ cm, the output gives \(\sigma/\sigma_0=0.712\) and a film resistivity of 15.4 µΩ cm. The remaining lines estimate effects outside the model. The largest estimate, a 119 % rise of the bulk resistivity from grain boundaries, holds for assumed 5 nm grains and a reflection coefficient of 0.3; at weak reflection the grain effect can be smaller than others listed.

## Check in Python

```python
"""
Fuchs-Sondheimer film conductivity as a series over film crossings.

Result under test, with kappa = thickness / bulk mean free path,
p = specularity of both walls, F(x) = E3(x) - E5(x):
  ratio = 1 - 3(1-p)/(8 kappa)
          + 3(1-p)^2/(2 kappa) * sum_{n>=1} p^(n-1) F(n kappa)
ratio = film conductivity / bulk conductivity (current in the plane).
mu = |cosine| of the angle between the velocity and the film normal.
In the strict power series in p, the coefficients from p^1 on are
second differences of F times 3/(2 kappa).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, dblquad
from scipy.optimize import brentq
from scipy.special import expn


def F(x):
    return expn(3, x) - expn(5, x)


def ratio_integral(kappa, p):
    """Fuchs-Sondheimer integral by adaptive quadrature."""
    def integrand(t):
        x = np.exp(-kappa * t)
        return (t**-3 - t**-5) * (1 - x) / (1 - p * x)
    value = quad(integrand, 1, np.inf, epsabs=1e-12, epsrel=1e-11,
                 limit=300)[0]
    return 1 - 1.5 * (1 - p) / kappa * value


def crossing_term(n, kappa, p):
    return 1.5 * (1 - p)**2 / kappa * p**(n - 1) * F(n * kappa)


def ratio_series(kappa, p, terms=600):
    n = np.arange(1, terms + 1)
    return 1 - 3 * (1 - p) / (8 * kappa) + np.sum(crossing_term(n, kappa, p))


def remainder_bound(terms, kappa, p):
    return 1.5 * (1 - p) * p**terms * F((terms + 1) * kappa) / kappa


def power_coefficient(m, kappa):
    if m == 0:
        return 1 - 3 / (8 * kappa) + 1.5 * F(kappa) / kappa
    return 1.5 / kappa * (F((m + 1) * kappa) - 2 * F(m * kappa)
                          + F((m - 1) * kappa))


def direction_ratio(mu, kappa, p):
    """Conductivity ratio of carriers with one direction cosine."""
    x = np.exp(-kappa / mu)
    return 1 - (1 - p) * mu / kappa * (1 - x) / (1 - p * x)


def half_range_nodes(count):
    nodes, weights = np.polynomial.legendre.leggauss(count)
    return 0.5 * (nodes + 1), 0.5 * weights


def ratio_boltzmann(kappa, p, steps=4000, angles=60):
    """Finite-difference solution of the Boltzmann equation in the film."""
    mu, weight = half_range_nodes(angles)
    a = kappa / (steps * mu)

    def march(start):
        g = start.copy()
        total = 0.5 * g
        for _ in range(steps):
            g = ((1 - a / 2) * g + a) / (1 + a / 2)
            total = total + g
        return g, (total - 0.5 * g) / steps

    offset = march(np.zeros(angles))[0]
    gain = march(np.ones(angles))[0] - offset
    matrix = np.zeros((angles, 2, 2))
    matrix[:, 0, 0] = matrix[:, 1, 1] = 1
    matrix[:, 0, 1] = matrix[:, 1, 0] = -p * gain
    rhs = np.repeat((p * offset)[:, None], 2, axis=1)[:, :, None]
    start = np.linalg.solve(matrix, rhs)[:, :, 0]
    mean_up = march(start[:, 0])[1]
    mean_down = march(start[:, 1])[1]
    return np.sum(weight * 0.75 * (1 - mu**2) * (mean_up + mean_down))


# ---- The integral follows from the Boltzmann equation ----
boltzmann_error = 0.0
for kappa_t, p_t in [(0.5, 0.0), (0.5, 0.5), (2.0, 0.8)]:
    diff = abs(ratio_boltzmann(kappa_t, p_t) - ratio_integral(kappa_t, p_t))
    boltzmann_error = max(boltzmann_error, diff)
assert boltzmann_error < 2e-5   # finite grid in depth and angle

# ---- The crossing series equals the integral; remainder is bounded ----
series_error = 0.0
for kappa_t in (0.1, 0.5, 2.0, 10.0):
    for p_t in (0.0, 0.3, 0.9):
        exact = ratio_integral(kappa_t, p_t)
        series_error = max(series_error,
                           abs(ratio_series(kappa_t, p_t) - exact))
        if p_t > 0 and kappa_t < 1:
            for kept in (1, 2, 5):
                rest = exact - ratio_series(kappa_t, p_t, kept)
                assert 0 < rest < remainder_bound(kept, kappa_t, p_t)
assert series_error < 1e-8
assert abs(ratio_series(0.5, 1.0) - 1) < 1e-14

# ---- Example parameters: thin metal film, one spherical Fermi surface ----
thickness = 5.0      # nm
mean_free_path = 10.0   # nm
rho_bulk = 11.0      # micro-ohm cm
p = 0.5
kappa = thickness / mean_free_path
ratio = ratio_integral(kappa, p)
rho_film = rho_bulk / ratio

# ---- Power-series coefficients from a circle in the complex p plane ----
mu_fine, w_fine = half_range_nodes(240)
points = 64
circle = np.exp(2j * np.pi * np.arange(points) / points)
values = np.array([np.sum(w_fine * 1.5 * (1 - mu_fine**2)
                          * direction_ratio(mu_fine, kappa, q))
                   for q in circle])
extracted = np.fft.fft(values) / points
coefficients = np.array([power_coefficient(m, kappa) for m in range(60)])
assert np.max(np.abs(extracted[:8] - coefficients[:8])) < 1e-8
assert np.all(coefficients[:40] > 0)
assert abs(coefficients.sum() - 1) < 1e-9
growth = F(401 * kappa) / F(400 * kappa)
assert abs(growth * np.exp(kappa) - 1) < 0.01   # radius exp(kappa)

# ---- Path integral over one chord between diffuse events ----
for chord in (0.7, 3.0):
    double = dblquad(lambda a, b: np.exp(-(b - a)), 0, chord,
                     lambda b: 0.0, lambda b: b)[0]
    assert abs(double - (chord - 1 + np.exp(-chord))) < 1e-8

# ---- Simulation 1: launch from a diffuse wall event, count crossings ----
rng = np.random.default_rng(12345)
samples = 1_000_000
mu_s = np.sqrt(1 - rng.random(samples))     # cosine emission law
free_path = rng.exponential(1.0, samples)   # in mean free paths
simulated, sim_error = [], []
moving = np.ones(samples, dtype=bool)
travelled = np.zeros(samples)
for n in range(1, 4):
    travelled += kappa / mu_s
    moving &= free_path > travelled         # no bulk collision so far
    specular = rng.random(samples) < p
    score = np.where(moving & ~specular, 1 - mu_s**2, 0.0)
    score *= 3 * (1 - p) / (4 * kappa)
    simulated.append(score.mean())
    sim_error.append(score.std() / np.sqrt(samples))
    moving &= specular
    assert abs(simulated[-1] - crossing_term(n, kappa, p)) < 5 * sim_error[-1]

# ---- Simulation 2: path length flown after exactly m reflections ----
mu_u = 1 - rng.random(samples)
to_wall = kappa * rng.random(samples) / mu_u
flight = rng.exponential(1.0, samples)
memory = []
for m in range(4):
    if m == 0:
        segment = np.minimum(flight, to_wall)
    else:
        begin = to_wall + (m - 1) * kappa / mu_u
        segment = np.clip(flight - begin, 0, kappa / mu_u)
    score = 1.5 * (1 - mu_u**2) * segment
    memory.append(score.mean())
    error = score.std() / np.sqrt(samples)
    assert abs(memory[-1] - coefficients[m]) < 5 * error

# ---- Sizes of neglected effects, as changes of resistivity ----
rho_si = rho_bulk * 1e-8
lam_si = mean_free_path * 1e-9
d_si = thickness * 1e-9
k_fermi = np.sqrt(3 * np.pi**2 * const.hbar / (const.e**2 * rho_si * lam_si))
density = k_fermi**3 / (3 * np.pi**2)
fermi_ev = (const.hbar * k_fermi)**2 / (2 * const.m_e) / const.e

reflection, grain = 0.3, thickness
alpha = mean_free_path / grain * reflection / (1 - reflection)
grain_ratio = 3 * quad(lambda c: c**3 / (c + alpha), 0, 1)[0]

line_width = 20.0
sidewall = 1 / ratio_integral(line_width / mean_free_path, p) - 1

# Rough wall with p(mu) = exp(-s mu^2), same flux-averaged specularity
s = brentq(lambda a: (1 - np.exp(-a)) / a - p, 1e-6, 50)
roughness_nm = np.sqrt(s) / (2 * k_fermi) * 1e9
ratio_angle = np.sum(w_fine * 1.5 * (1 - mu_fine**2)
                     * direction_ratio(mu_fine, kappa,
                                       np.exp(-s * mu_fine**2)))

# Discrete transverse wave numbers at fixed Fermi wave number; the film
# then holds fewer carriers per volume than the bulk, which causes a
# large part of the rise in resistivity
subbands = int(k_fermi * d_si / np.pi)
mu_sub = np.arange(1, subbands + 1) * np.pi / (k_fermi * d_si)
ratio_sub = (1.5 * np.pi / (k_fermi * d_si)
             * np.sum((1 - mu_sub**2) * direction_ratio(mu_sub, kappa, p)))

rho_short = rho_bulk / ratio_integral(thickness / 7.0, p)
rho_long = rho_bulk / ratio_integral(thickness / 13.0, p)

# Phonon-limited bulk: resistivity ~ T, mean free path ~ 1/T
t_room, t_use = 300.0, 380.0
heat = t_use / t_room
rho_hot = rho_bulk * heat / ratio_integral(kappa * heat, p)

thermal_ev = const.k * t_room / const.e
current_density = 1e10   # A/m^2, equal to 1 MA/cm^2
field_gain_ev = rho_film * 1e-8 * current_density * lam_si


def terms_needed(specularity, target=1e-4):
    count = 0
    while remainder_bound(count, kappa, specularity) > target:
        count += 1
    return count


# ---- Printed results ----
print(f"film thickness d = {thickness:.1f} nm")
print(f"bulk mean free path = {mean_free_path:.1f} nm")
print(f"bulk resistivity = {rho_bulk:.1f} micro-ohm cm")
print(f"specularity p = {p:.2f}, kappa = {kappa:.2f}")
print(f"wall loss 3(1-p)/(8 kappa) = {3*(1-p)/(8*kappa):.5f}")
print(f"ratio without crossing terms = {1-3*(1-p)/(8*kappa):.5f}")
for n in range(1, 6):
    print(f"n={n}: E3={expn(3, n*kappa):.6f} E5={expn(5, n*kappa):.6f}"
          f" F={F(n*kappa):.6f}")
    print(f"  term={crossing_term(n, kappa, p):.6f}"
          f" partial ratio={ratio_series(kappa, p, n):.6f}"
          f" bound={remainder_bound(n, kappa, p):.1e}")
print(f"ratio from the integral = {ratio:.6f}")
print(f"film resistivity = {rho_film:.3f} micro-ohm cm")
print(f"sheet resistance = {rho_film*1e-8/d_si:.2f} ohm per square")
for q in (0.5, 0.9):
    print(f"terms for remainder bound < 1e-4 at p={q}: {terms_needed(q)}")
for m in range(4):
    print(f"power coefficient c{m} = {coefficients[m]:.5f},"
          f" simulated {memory[m]:.5f}")
for n in range(1, 4):
    print(f"simulated crossing term n={n}: {simulated[n-1]:.5f}"
          f" +- {sim_error[n-1]:.5f}")
print(f"convergence radius exp(kappa) = {np.exp(kappa):.4f}")
print(f"largest error, series vs integral = {series_error:.1e}")
print(f"largest error, Boltzmann vs integral = {boltzmann_error:.1e}")
print(f"Fermi wave number = {k_fermi*1e-9:.2f} 1/nm")
print(f"carrier density = {density*1e-6:.2e} 1/cm3")
print(f"free-electron Fermi energy = {fermi_ev:.2f} eV")
print(f"grains: size {grain:.0f} nm, reflection {reflection:.1f},"
      f" bulk resistivity {100*(1/grain_ratio-1):+.0f} %")
print(f"sidewalls alone, {line_width:.0f} nm line: {100*sidewall:+.1f} %")
print(f"angle-dependent p (roughness {roughness_nm:.3f} nm):"
      f" {100*(ratio/ratio_angle-1):+.1f} %")
print(f"{subbands} subbands, sum for integral:"
      f" {100*(ratio/ratio_sub-1):+.1f} %")
print(f"mean free path 7 nm: {100*(rho_short/rho_film-1):+.1f} %")
print(f"mean free path 13 nm: {100*(rho_long/rho_film-1):+.1f} %")
print(f"film at {t_use:.0f} K, not {t_room:.0f} K:"
      f" {rho_hot:.2f} micro-ohm cm, {100*(rho_hot/rho_film-1):+.1f} %")
print(f"bulk at {t_use:.0f} K, not {t_room:.0f} K: {100*(heat-1):+.1f} %")
print(f"kT / Fermi energy at {t_room:.0f} K = {thermal_ev/fermi_ev:.4f}")
print(f"field energy per free path / kT at"
      f" {current_density*1e-10:.0f} MA/cm2 = {field_gain_ev/thermal_ev:.1e}")
print("all tests passed")
```

Output:

```
film thickness d = 5.0 nm
bulk mean free path = 10.0 nm
bulk resistivity = 11.0 micro-ohm cm
specularity p = 0.50, kappa = 0.50
wall loss 3(1-p)/(8 kappa) = 0.37500
ratio without crossing terms = 0.62500
n=1: E3=0.221604 E5=0.130977 F=0.090627
  term=0.067970 partial ratio=0.692970 bound=2.9e-02
n=2: E3=0.109692 E5=0.070454 F=0.039238
  term=0.014714 partial ratio=0.707684 bound=6.8e-03
n=3: E3=0.056739 E5=0.038530 F=0.018210
  term=0.003414 partial ratio=0.711099 bound=1.7e-03
n=4: E3=0.030133 E5=0.021322 F=0.008811
  term=0.000826 partial ratio=0.711925 bound=4.1e-04
n=5: E3=0.016295 E5=0.011907 F=0.004388
  term=0.000206 partial ratio=0.712130 bound=1.0e-04
ratio from the integral = 0.712201
film resistivity = 15.445 micro-ohm cm
sheet resistance = 30.89 ohm per square
terms for remainder bound < 1e-4 at p=0.5: 6
terms for remainder bound < 1e-4 at p=0.9: 7
power coefficient c0 = 0.52188, simulated 0.52240
power coefficient c1 = 0.32395, simulated 0.32361
power coefficient c2 = 0.09108, simulated 0.09074
power coefficient c3 = 0.03489, simulated 0.03458
simulated crossing term n=1: 0.06801 +- 0.00016
simulated crossing term n=2: 0.01455 +- 0.00007
simulated crossing term n=3: 0.00341 +- 0.00003
convergence radius exp(kappa) = 1.6487
largest error, series vs integral = 5.6e-16
largest error, Boltzmann vs integral = 1.7e-09
Fermi wave number = 10.52 1/nm
carrier density = 3.93e+22 1/cm3
free-electron Fermi energy = 4.21 eV
grains: size 5 nm, reflection 0.3, bulk resistivity +119 %
sidewalls alone, 20 nm line: +10.1 %
angle-dependent p (roughness 0.060 nm): -11.6 %
16 subbands, sum for integral: +6.6 %
mean free path 7 nm: -8.3 %
mean free path 13 nm: +8.0 %
film at 380 K, not 300 K: 18.43 micro-ohm cm, +19.3 %
bulk at 380 K, not 300 K: +26.7 %
kT / Fermi energy at 300 K = 0.0061
field energy per free path / kT at 1 MA/cm2 = 6.0e-04
all tests passed
```
